# Why structure functions blur deep package layers, and by how much: verification in Python

```python
"""Why thermal structure functions blur deep layers.

Result under test: recovering a time-constant spectrum from a heating curve
amplifies noise exponentially in log-time frequency, and a fixed blur in
ln(time constant) becomes a blur in depth proportional to the depth itself.

Symbols: r, c = thermal resistance and heat capacity per length of the path;
D = 1/(r c) = diffusivity; tau = time constant; omega = frequency conjugate
to ln(time); nu = frequency conjugate to ln(depth); sigma = noise per sample.
Units: eV, angstrom (A), second, kelvin.
"""
import numpy as np
from mpmath import mp, mpf
from scipy.constants import e as joule_per_ev
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq

mp.dps = 1000  # the ladder recursion loses hundreds of digits

# ---------------- model parameters ----------------
conductivity = 6e10      # eV/(s A K)
vol_capacity = 1e-5      # eV/(A^3 K)
area = 1e16              # A^2
cell = 1e5               # A
n_cells = 800
power = 3e20             # eV/s
sigma = 0.005            # K
log_step = 0.05          # sample spacing in ln(time)
r = 1 / (conductivity * area)
c = vol_capacity * area
D = 1 / (r * c)
length = n_cells * cell
depths = (4e6, 1.6e7)    # A
shift = 1e6              # A, distance by which a sheet is moved
sheet = 2e5              # A of path holding the same heat capacity
times = np.exp(np.arange(np.log(1e-6), np.log(10.0), log_step))


def ladder_modes(capacity, resistance):
    """Foster resistances and decay rates seen from the first node."""
    g = 1 / resistance
    diagonal = g.copy()
    diagonal[1:] += g[:-1]
    off = -g[:-1] / np.sqrt(capacity[:-1] * capacity[1:])
    rates, vectors = eigh_tridiagonal(diagonal / capacity, off)
    return vectors[0] ** 2 / capacity[0] / rates, rates


def path_modes(extra):
    """Modes of the path; extra = added capacity per node, in A of path."""
    base = np.full(n_cells, cell)
    base[0] = cell / 2
    return ladder_modes(c * (base + extra), np.full(n_cells, r * cell))


def heating(extra):
    weights, rates = path_modes(extra)
    return power * (-np.expm1(-np.outer(times, rates)) @ weights)


def sheet_at(depth, amount):
    extra = np.zeros(n_cells)
    extra[int(round(depth / cell))] = amount
    return extra


def recover_ladder(weights, rates):
    """Ladder elements from the junction inward, from Foster data."""
    lam = np.array([mpf(float(v)) for v in rates], dtype=object)
    res = np.array([mpf(float(v)) for v in weights], dtype=object)
    inverse = 1 / lam
    temperature = np.array([mp.sqrt(v) for v in res * lam], dtype=object)
    flux = 0 * temperature
    caps, ress = [], []
    for _ in range(len(lam)):
        cap = 1 / np.sum(temperature * temperature)
        flux = flux + cap * (lam * temperature)
        resistance = 1 / np.sum(flux * flux * inverse)
        temperature = temperature - resistance * flux
        caps.append(float(cap))
        ress.append(float(resistance))
    return np.array(caps), np.array(ress)


# ---------------- a finite ladder is fixed by its response ----------------
true_c = np.array([1.0, 2.5, 0.7, 3.0, 1.2, 4.0])
true_r = np.array([0.8, 0.5, 1.7, 0.6, 2.0, 1.1])
found_c, found_r = recover_ladder(*ladder_modes(true_c, true_r))
recovery_error = max(np.max(abs(found_c / true_c - 1)),
                     np.max(abs(found_r / true_r - 1)))
assert recovery_error < 1e-6

# ---------------- gains of the two kernels, by quadrature ----------------


def spectrum_gain(omega):
    return np.sqrt(np.pi * omega / np.sinh(np.pi * omega))


def depth_gain(nu):
    return 0.5 / np.sqrt(np.cosh(np.pi * nu / 2))


def fourier_size(kernel, freq, low, high):
    opts = dict(limit=400, epsabs=1e-11, epsrel=1e-10)
    re = quad(lambda y: kernel(y) * np.cos(freq * y), low, high, **opts)[0]
    im = quad(lambda y: kernel(y) * np.sin(freq * y), low, high, **opts)[0]
    return np.hypot(re, im)


gain_rows = []
for omega in (1.0, 3.0, 5.0):
    g_time = fourier_size(lambda y: np.exp(y - np.exp(y)), omega, -35, 5)
    g_depth = fourier_size(
        lambda y: np.exp(y - np.exp(2 * y)) / np.sqrt(np.pi),
        2 * omega, -35, 3)
    assert abs(g_time / spectrum_gain(omega) - 1) < 1e-5
    assert abs(g_depth / depth_gain(2 * omega) - 1) < 1e-5
    gain_rows.append((omega, g_time, g_depth))

# ---------------- noise after deconvolution ----------------


def noise_rms(cutoff, noise):
    bracket = (cutoff * np.cosh(np.pi * cutoff) / np.pi
               - np.sinh(np.pi * cutoff) / np.pi ** 2)
    return noise * np.sqrt(log_step * bracket) / np.pi


def find_cutoff(noise, line):
    return brentq(lambda w: line * w / np.pi - 10 * noise_rms(w, noise), 1, 12)


total_rise = power * r * length
line_rise = 0.1 * total_rise
cutoff = find_cutoff(sigma, line_rise)
cutoff_quiet = find_cutoff(sigma / 10, line_rise)
half_point = brentq(lambda y: np.sin(y) / y - 0.5, 1, 3)
blur = 2 * half_point / cutoff
blur_quiet = 2 * half_point / cutoff_quiet

n_fft = 16384
log_axis = (np.arange(n_fft) - n_fft // 2) * log_step
kernel_fft = np.abs(np.fft.rfft(np.exp(log_axis - np.exp(log_axis)))) * log_step
freq = 2 * np.pi * np.fft.rfftfreq(n_fft, log_step)
keep = freq <= cutoff
response = np.zeros(len(freq))
response[keep] = freq[keep] / kernel_fft[keep]
rng = np.random.default_rng(7)
mean_square = 0.0
for _ in range(100):
    noise_fft = np.fft.rfft(rng.normal(0, sigma, n_fft))
    mean_square += np.mean(np.fft.irfft(1j * response * noise_fft, n_fft) ** 2)
simulated_rms = np.sqrt(mean_square / 100)
# tolerance covers the random scatter and the finite frequency spacing
assert abs(simulated_rms / noise_rms(cutoff, sigma) - 1) < 0.05

# ---------------- moving a sheet: dependence on depth ----------------
plain_modes = path_modes(np.zeros(n_cells))
assert abs(plain_modes[0].sum() / (r * length) - 1) < 1e-7


def move_signal(depth, amount):
    near = heating(sheet_at(depth - shift / 2, amount))
    far = heating(sheet_at(depth + shift / 2, amount))
    return far - near


def summed_snr(signal):
    return np.sqrt(np.sum(signal ** 2)) / sigma


peak_factor = np.sqrt(2 / (np.pi * np.e))
moves = []
for depth in depths:
    weak = move_signal(depth, sheet / 10)
    law = peak_factor * power * r * (sheet / 10) * shift / depth
    assert abs(weak.max() / law - 1) < 0.03
    peak_time = times[np.argmax(weak)]
    assert abs(np.log(peak_time * D / (2 * depth ** 2))) < 0.15
    full = move_signal(depth, sheet)
    moves.append((full.max(), 10 * law, summed_snr(full), 2 * depth ** 2 / D))
assert moves[1][0] < sigma < moves[0][0]

# ---------------- two stacks with high and low layers exchanged ----------
signs = np.repeat([1, -1, -1, 1, -1, 1, 1, -1], 4)
stacks = []
for depth in depths:
    start = int(round(depth / cell)) - len(signs) // 2
    extra = np.zeros(n_cells)
    extra[start:start + len(signs)] = 0.5 * cell * signs
    difference = heating(extra) - heating(-extra)
    stacks.append((np.max(abs(difference)), summed_snr(difference)))
assert stacks[1][1] < 0.5
assert stacks[0][0] > 10 * stacks[1][0]

# ---------------- structure functions from blurred spectra ----------------
gauss = blur / (2 * np.sqrt(2 * np.log(2)))
grid_step = 0.12
log_tau = np.arange(-np.log(plain_modes[1].max()) - 6 * gauss,
                    -np.log(plain_modes[1].min()) + 6 * gauss, grid_step)


def structure_function(modes):
    """Depth and differential capacity, relative to the uniform path."""
    weights, rates = modes
    offset = (log_tau[:, None] + np.log(rates)[None, :]) / gauss
    bell = np.exp(-offset ** 2 / 2) / (gauss * np.sqrt(2 * np.pi))
    smooth = grid_step * bell @ weights
    caps, ress = recover_ladder(smooth, np.exp(-log_tau))
    assert np.all(caps > 0) and np.all(ress > 0)
    assert abs(ress.sum() / smooth.sum() - 1) < 1e-6
    depth = np.cumsum(ress)[:-1] / r
    density = caps[1:] / (0.5 * (ress[1:] + ress[:-1]))
    return depth, density * r / c


plain_depth, plain_density = structure_function(plain_modes)
bumps = []
for depth in depths:
    pos, density = structure_function(path_modes(sheet_at(depth, sheet)))
    fine = depth * np.linspace(0.4, 2.2, 4001)
    bump = (np.interp(fine, pos, density)
            - np.interp(fine, plain_depth, plain_density))
    width = np.sum(bump > bump.max() / 2) * (fine[1] - fine[0])
    s_depth = gauss / 2
    expected = (2 * depth * np.exp(-s_depth ** 2)
                * np.sinh(s_depth * np.sqrt(2 * np.log(2))))
    # first-order theory, finite sheet and finite ladder spacing
    assert abs(width / expected - 1) < 0.15
    bumps.append((width, expected, bump.max()))
width_ratio = bumps[1][0] / bumps[0][0]
height_ratio = bumps[0][2] / bumps[1][2]
depth_ratio = depths[1] / depths[0]
assert abs(width_ratio / depth_ratio - 1) < 0.15
assert abs(height_ratio / depth_ratio - 1) < 0.20

# ---------------- printed numbers ----------------
print(f"conductivity {conductivity:.3g} eV/(s A K)")
print(f"volumetric capacity {vol_capacity:.3g} eV/(A^3 K)")
print(f"area {area:.3g} A^2; length {length:.3g} A; cells {n_cells}")
print(f"r {r:.4g} K s/(eV A); c {c:.4g} eV/(K A)")
print(f"diffusivity {D:.4g} A^2/s; power {power:.3g} eV/s")
print(f"total resistance {r * length:.4g} K s/eV")
print(f"total resistance converted {r * length / joule_per_ev:.4f} K/W")
print(f"total rise {total_rise:.3f} K; noise per sample {sigma:.4f} K")
print(f"sample spacing in ln t {log_step:.3f}; samples {len(times)}")
print(f"six-node ladder recovery, largest rel. error {recovery_error:.1e}")
for omega, g_time, g_depth in gain_rows:
    print(f"omega {omega:.0f}: spectrum gain {g_time:.4e}, "
          f"depth gain at nu=2 omega {g_depth:.4e}")
print(f"test line {line_rise:.3f} K; required peak/noise 10")
print(f"cutoff omega {cutoff:.3f}; tenfold lower noise {cutoff_quiet:.3f}")
print(f"line width in ln tau {blur:.3f}; lower noise {blur_quiet:.3f}")
print(f"line width as factor in tau {np.exp(blur):.3f}; "
      f"lower noise {np.exp(blur_quiet):.3f}")
print(f"spectrum noise: formula {noise_rms(cutoff, sigma):.4f} K, "
      f"random trials {simulated_rms:.4f} K")
print(f"sheet equals {sheet:.3g} A of path; moved by {shift:.3g} A")
print(f"dipole peak factor {peak_factor:.4f}")
for depth, row in zip(depths, moves):
    print(f"sheet at {depth:.3g} A: peak change {row[0]:.5f} K, "
          f"law {row[1]:.5f} K")
    print(f"  summed signal/noise {row[2]:.2f}; law peak time {row[3]:.4g} s")
print(f"stack: 8 layers of {4 * cell:.3g} A, capacities 1.5 and 0.5 of c")
for depth, row in zip(depths, stacks):
    print(f"stack centred half a cell short of {depth:.3g} A: largest change {row[0]:.3e} K, "
          f"summed signal/noise {row[1]:.4f}")
print(f"Gaussian blur, standard deviation in ln tau {gauss:.4f}")
for depth, row in zip(depths, bumps):
    print(f"bump at {depth:.3g} A: width {row[0]:.4g} A, "
          f"predicted {row[1]:.4g} A")
    print(f"  width converted {row[0] * 1e-7:.3f} mm; "
          f"height/background {row[2]:.4f}")
print(f"depth ratio {depth_ratio:.2f}; width ratio {width_ratio:.3f}; "
      f"inverse height ratio {height_ratio:.3f}")
print("OK")
```

Output:

```
conductivity 6e+10 eV/(s A K)
volumetric capacity 1e-05 eV/(A^3 K)
area 1e+16 A^2; length 8e+07 A; cells 800
r 1.667e-27 K s/(eV A); c 1e+11 eV/(K A)
diffusivity 6e+15 A^2/s; power 3e+20 eV/s
total resistance 1.333e-19 K s/eV
total resistance converted 0.8322 K/W
total rise 40.000 K; noise per sample 0.0050 K
sample spacing in ln t 0.050; samples 323
six-node ladder recovery, largest rel. error 4.0e-14
omega 1: spectrum gain 5.2156e-01, depth gain at nu=2 omega 1.4686e-01
omega 3: spectrum gain 3.9002e-02, depth gain at nu=2 omega 6.3521e-03
omega 5: spectrum gain 2.1759e-03, depth gain at nu=2 omega 2.7450e-04
test line 4.000 K; required peak/noise 10
cutoff omega 4.853; tenfold lower noise 6.401
line width in ln tau 0.781; lower noise 0.592
line width as factor in tau 2.184; lower noise 1.808
spectrum noise: formula 0.6179 K, random trials 0.6135 K
sheet equals 2e+05 A of path; moved by 1e+06 A
dipole peak factor 0.4839
sheet at 4e+06 A: peak change 0.01182 K, law 0.01210 K
  summed signal/noise 17.44; law peak time 0.005333 s
sheet at 1.6e+07 A: peak change 0.00301 K, law 0.00302 K
  summed signal/noise 4.17; law peak time 0.08533 s
stack: 8 layers of 4e+05 A, capacities 1.5 and 0.5 of c
stack centred half a cell short of 4e+06 A: largest change 4.928e-03 K, summed signal/noise 4.6981
stack centred half a cell short of 1.6e+07 A: largest change 7.472e-05 K, summed signal/noise 0.0676
Gaussian blur, standard deviation in ln tau 0.3318
bump at 4e+06 A: width 1.487e+06 A, predicted 1.53e+06 A
  width converted 0.149 mm; height/background 0.1207
bump at 1.6e+07 A: width 6.214e+06 A, predicted 6.119e+06 A
  width converted 0.621 mm; height/background 0.0291
depth ratio 4.00; width ratio 4.179; inverse height ratio 4.153
OK
```
